# Why Electron-Beam Ionization Frees Electron Temperature from Particle Balance

## One box with one loss time

Take a plasma of electron density \(n\) in a box. Each electron–ion pair survives for a mean time \(\tau\) before reaching a wall, and each bulk electron ionizes gas atoms at frequency \(\nu_i\). An energetic beam creates \(G\) further pairs per unit volume and time. Then

\[
\frac{dn}{dt}=\nu_i n+G-\frac n\tau .
\]

Without the beam, a steady state requires \((\nu_i-1/\tau)n=0\). For any nonzero density this means \(\nu_i\tau=1\): density has cancelled. Since \(\nu_i\) rises steeply with electron temperature \(T\), the condition selects a temperature and says nothing about density.

With the beam, the steady state is

\[
n\left(\frac1\tau-\nu_i\right)=G,
\qquad
n=\frac{G\tau}{1-\nu_i\tau}.
\]

The source \(G\) does not contain \(n\), so density no longer cancels. Any temperature with \(\nu_i\tau<1\) is allowed, and the equation gives the density belonging to it. Particle balance has become an upper limit on \(T\). If bulk ionization is weak, \(n\simeq G\tau\), which is proportional to beam current provided \(\tau\) does not change with current. That proviso needs the energy balance.

Temperatures below are energies in eV. Bulk electrons are taken as Maxwellian with uniform \(T\), ions are singly charged, and the gas density \(N\) is fixed.

## Contribution 1: loss to the walls

Let wide absorbing plates stand at \(x=\pm a\). Electrons are nearly in force balance, so the field obeys \(eE=-T n'/n\). Ions at gas temperature \(T_g\), colliding with gas at frequency \(\nu_{in}\), obey

\[
0=eEn-T_gn'-M\nu_{in}\Gamma .
\]

Inserting the field gives the flux

\[
\Gamma=-Dn',\qquad D=\frac{T+T_g}{M\nu_{in}} .
\]

At the sheath edge the ions must be fast enough for the sheath to carry positive charge. After a small potential drop \(\phi\), cold ions of entry speed \(u\) have density \(n_s(1-e\phi/Mu^2)\), while electrons have \(n_s(1-e\phi/T)\). Positive charge requires \(Mu^2\ge T\). We take the marginal value \(u=\sqrt{T/M}\), the Bohm speed, so that \(-Dn'(a)=un(a)\).

For a uniform beam source and no bulk ionization, \(Dn''=-G\). Symmetry gives \(n'=-Gx/D\), and the edge condition gives \(n_s=Ga/u\). Hence

\[
n(x)=\frac{Ga}{u}+\frac{G(a^2-x^2)}{2D}.
\]

The average of \(a^2-x^2\) is \(2a^2/3\), so

\[
\bar n=G\tau,\qquad \tau=\frac{a^2}{3D}+\frac au .
\]

The first part is the time to diffuse out, the second the delay at the edge. Neither contains density or current.

## Contribution 2: ionization by bulk electrons

Near threshold, model the cross section as \(\sigma=C(\varepsilon-E_0)\) for \(\varepsilon>E_0\). With mean speed \(\bar v=\sqrt{8T/\pi m}\), the Maxwellian average is

\[
K=\frac{\bar v C}{T^2}\int_{E_0}^{\infty}\varepsilon(\varepsilon-E_0)e^{-\varepsilon/T}d\varepsilon .
\]

Put \(\varepsilon=E_0+s\). The integral becomes \(e^{-E_0/T}\int_0^\infty(E_0s+s^2)e^{-s/T}ds=e^{-E_0/T}(E_0T^2+2T^3)\), so

\[
K=C\bar v(E_0+2T)e^{-E_0/T}.
\]

Set \(\nu_i=NK_i\). With no beam, \(Dn''+\nu_i n=0\) has the symmetric solution \(n=A\cos kx\), \(k^2=\nu_i/D\). The edge condition reads \(DkA\sin ka=uA\cos ka\), or

\[
k\tan ka=\frac uD .
\]

The amplitude \(A\) drops out. The lowest root \(k_1\) belongs to the positive profile and fixes the self-sustained temperature \(T_*\) through \(\nu_i=Dk_1^2\). Input power then sets the amplitude.

## Both sources together

To see what the beam changes, multiply \(Dn''+\nu_i n+G=0\) by \(\psi=\cos k_1x\) and integrate across the gap. Two integrations by parts leave the boundary term \(D(\psi n'-n\psi')\). It vanishes, because \(n\) and \(\psi\) have the same ratio of slope to value at each plate. Since \(\psi''=-k_1^2\psi\),

\[
(Dk_1^2-\nu_i)\int n\psi\,dx=\int G\psi\,dx .
\]

Both integrals are positive, so a steady state requires \(\nu_i<Dk_1^2\), for any shape of the beam source. In this model that means \(T<T_*\) when \(T>T_g\): \(\nu_i/D\) rises with \(T\), while \(k_1\) falls because \(u/D\propto\sqrt T/(T+T_g)\) falls.

For uniform \(G\) the solution is \(n=A\cos kx-G/\nu_i\). The edge condition is

\[
DkA\sin ka=u\left(A\cos ka-\frac G{\nu_i}\right),
\]

which gives \(A=(G/\nu_i)/[\cos ka-(Dk/u)\sin ka]\). Averaging the cosine,

\[
\bar n=\frac G{\nu_i}\left[\frac{\sin(ka)/(ka)}{\cos ka-(Dk/u)\sin ka}-1\right].
\]

For small \(ka\) the numerator is \(1-k^2a^2/6\) and the denominator is \(1-k^2a^2/2-Dk^2a/u\). The bracket tends to \(k^2(a^2/3+Da/u)\). With \(k^2=\nu_i/D\) this returns \(G\tau\). At the opposite limit, \(T\to T_*\), the denominator vanishes and density diverges: the beam supplies a vanishing share of the pairs, and the self-sustained condition returns.

## Contribution 3: the energy that fixes temperature

**Wall cost.** The electron flux over a retarding sheath voltage \(V_s\), in eV, is \(n_s\sqrt{T/2\pi m}\,e^{-V_s/T}\). Equating it to the ion flux \(n_su\) gives

\[
V_s=\frac T2\ln\frac{M}{2\pi m}.
\]

Electrons that cross keep a mean energy \(T\) in normal motion, because normal energy in the escaping flux is exponentially distributed, and \(T/2\) in each transverse direction: \(2T\) in all.

Before the sheath, an electron climbs from its birthplace to the sheath edge, a height \(T\ln[n(x)/n_s]\). With \(\xi=x/a\) and \(r=au/(2D)\), the beam-only profile is \(n/n_s=1+r(1-\xi^2)\). The mean climb is \(T\Lambda\), where

\[
\Lambda=\int_0^1\ln[1+r(1-\xi^2)]\,d\xi .
\]

Write the argument as \(r(c-\xi)(c+\xi)\), with \(c^2=(1+r)/r\), and integrate each logarithm:

\[
\Lambda=\ln r+(c+1)\ln(c+1)-(c-1)\ln(c-1)-2 .
\]

**Elastic cost.** After an isotropic collision the electron velocity is the centre-of-mass velocity plus \(M/(m+M)\) times the relative speed in a random direction. Averaging over independent isotropic velocities \(\mathbf v\) of electrons and \(\mathbf w\) of atoms, the energy lost is

\[
\frac{2mM}{(m+M)^2}\left\langle\tfrac12mv^2-\tfrac12Mw^2\right\rangle
\simeq\frac{3m}{M}(T-T_g).
\]

The electron–gas collision frequency \(\nu_m\), taken independent of speed, multiplies this.

**Heating.** Each beam-made pair brings mean energy \(q\) to the bulk, after the secondary electrons' own inelastic collisions. A weak radio-frequency field also heats the bulk. From \(m\dot v=-\sqrt2\,eE_{\rm rms}\cos\omega t-m\nu_mv\), the velocity amplitude is \(-\sqrt2\,eE_{\rm rms}/[m(\nu_m+i\omega)]\). Its in-phase part does the average work

\[
w=\frac{e^2E_{\rm rms}^2}{m}\frac{\nu_m}{\omega^2+\nu_m^2}
\]

per electron and time.

There are \(\bar n/G\simeq\tau\) electron-seconds per beam-made pair. Neglecting the small wall cost of pairs made by the bulk,

\[
q+w\tau=T\left(2+\frac{V_s}{T}+\Lambda\right)
+\tau\left[\frac{3m}{M}\nu_m(T-T_g)+N(K_xE_x+K_iE_i)\right],
\]

where \(x\) denotes excitation. Neither \(n\) nor beam current appears. The full equations share this property: multiplying \(n\) and \(G\) by the same factor multiplies every particle and energy term by that factor, leaving \(T\) unchanged. This is the missing condition for \(n\propto J\), where \(J\) is beam current density. It holds only while \(w\), \(q\) and the shape of the electron energy distribution do not depend on \(n\).

## The contributions in numbers

Take round parameters in the rough regime of argon processing: 50 mTorr, 300 K, ion mass 40 u, a 10 cm gap and a 2 keV beam of 50 µA/cm². Set \(E_i=16\) eV, \(C_i=2\times10^{-17}\) cm²/eV, \(E_x=12\) eV, \(C_x=10^{-17}\) cm²/eV and \(q=4\) eV. The collision frequencies are \(\nu_{in}=9.66\times10^5\) s⁻¹ and \(\nu_m=1.61\times10^7\) s⁻¹. A 13.56 MHz field of 0.08 V/cm rms gives \(w=2.41\times10^4\) eV/s.

An effective pair-production cross section \(\sigma_p=10^{-16}\) cm² includes ionization by fast secondaries. Therefore

\[
G=\frac JeN\sigma_p
=\frac{5\times10^{-5}}{1.602\times10^{-19}}(1.609\times10^{15})(10^{-16})
=5.02\times10^{13}\ {\rm cm^{-3}s^{-1}} .
\]

The energy balance gives \(T=1.12\) eV, well below \(T_*=1.68\) eV. There \(D=2.86\times10^4\) cm²/s and \(u=1.64\times10^5\) cm/s, so

\[
\tau=\frac{25}{3(2.86\times10^4)}+\frac5{1.64\times10^5}
=0.291+0.030=0.321\ {\rm ms}.
\]

Thus \(G\tau=1.61\times10^{10}\) cm⁻³. Bulk ionization, with \(\nu_i\tau=0.0084\), raises this by about 1%, to \(1.63\times10^{10}\) cm⁻³.

Per beam-made pair, secondaries bring 4.0 eV and the field 7.7 eV. The wall takes 10.0 eV, excitation 1.4 eV, elastic collisions 0.23 eV and bulk ionization 0.13 eV. Wall loss is therefore the largest energy sink here, while the beam is the main source of particles. Excitation is smaller but rises faster with temperature, about 13 eV per pair for each eV of \(T\) against 8.5 for the wall, so it does more to hold \(T\) in place, as long as the distribution is Maxwellian up to 12 eV.

Particle balance alone would accept other temperatures at this current. It gives \(3.4\times10^{10}\), \(1.80\times10^{10}\) and \(1.85\times10^{10}\) cm⁻³ at 0.5, 1.0 and 1.5 eV. Density first falls because hotter plasma diffuses out faster. At 1.5 eV, \(G\tau\) is about \(1.2\times10^{10}\) cm⁻³, but bulk ionization multiplies it by about 1.5, which more than offsets the shorter residence.

## Changing the current, with different things held fixed

A time-dependent calculation of the density profile and electron energy, run to steady state, tests the scaling. With the rf field held fixed, currents of 25, 50 and 100 µA/cm² give 0.816, 1.63 and \(3.26\times10^{10}\) cm⁻³. Temperature stays at 1.120 eV. "Fixed" here means fixed inside the plasma, which an antenna or electrode does not provide by itself. The skin depth \(c/\omega_p\), with \(\omega_p\) the electron plasma frequency, is about 4 cm, comparable to \(a\), and shrinks as density rises. With the field fixed at the plates and screened inside, and the same \(w\) at 50 µA/cm², the temperatures are about 1.22, 1.12 and 0.93 eV and a fourfold current raises density about 5 times. With a fixed rf current, so that \(E\propto1/n\), it raises density about 8 times.

Without the beam, doubling the heating power from 200 to 400 µW/cm³ doubles density from 3.88 to \(7.75\times10^9\) cm⁻³, at an unchanged 1.676 eV. Temperature is constant in both comparisons for different reasons: particle balance fixes it here, energy balance in the beam-driven case.

Now restore the beam but hold total rf power at 63 µW/cm³. The same three currents give temperatures of 1.30, 1.12 and 0.85 eV, and densities of 0.75, 1.63 and \(4.19\times10^{10}\) cm⁻³. A fourfold current increase raises density 5.6 times. More electrons share the same power, so they cool, diffuse more slowly and accumulate. Density still follows current, but not in proportion.

## A second limit: recombination in the volume

If ions recombine with electrons at rate \(\beta n^2\), uniform balance at fixed \(T\) is

\[
G=\frac n\tau+\beta n^2 .
\]

Differentiating gives \(dG=(1/\tau+2\beta n)dn\). Multiply \(dn/dG\) by \(G/n\), and set \(x=\beta n\tau\):

\[
\frac{d\ln n}{d\ln J}=\frac{1+x}{1+2x}.
\]

The exponent is 1 when walls dominate and \(1/2\) when recombination dominates. For \(\beta=10^{-7}\) cm³/s, a rough size for molecular ions, the spatial calculation gives about 0.755 at the reference current and 0.55 at 100 times that current. The uniform formula, which ignores the density profile, gives 0.79 and 0.54 when \(x\) uses the computed mean density, and 0.79 and 0.53 when the uniform balance supplies \(n\) itself. This is a trial of a different ion chemistry, not a correction to the atomic-ion example.

## Why the example includes bulk heating

Set \(w=0\) and keep wall loss alone. The energy equation becomes

\[
q=(V_s+T\Lambda)+2T .
\]

The parenthesis is the mean barrier an electron must climb. A secondary born with energy \(q\) thus exceeds that barrier by \(2T\), and may leave before sharing its energy with the bulk. The balance has then lost its own premise. Without bulk heating, temperature needs a calculation of the electron energy distribution. The particle-balance argument survives, because \(G\) is still independent of \(n\), but strict proportionality to current is no longer assured.

In the heated example the mean barrier is \(9.98-2(1.12)=7.7\) eV, above \(q=4\) eV. A typical secondary is trapped. It shares its energy by Coulomb collisions in about 6 µs, much less than \(\tau\).

The Maxwellian tail is less secure. Electrons above the central barrier of 8.3 eV cross to the sheath in roughly 0.2 µs, taking a collision frequency of \(10\nu_m\) at that energy. The sheath passes only those aimed nearly at the wall, so escape takes about 1 µs for an electron \(T\) above the barrier and about 3 µs at \(T/4\) above it. Coulomb collisions need about 19 µs to remove the whole 8.3 eV, but about 2.6 µs to shift the energy by \(T\). Escape and refilling run at comparable rates, so the tail is partly depleted. Lowering the wall cost by \(2T\), as a trial, moves temperature from 1.12 to 1.19 eV and density down by about 4%. This does not cover the change in excitation and ionization rates, to which \(T_*\) is also sensitive. Their thresholds, 12 and 16 eV, lie well above the barrier, where escape is faster than refilling, so both rates may be far below their Maxwellian values. Dropping both, with the wall cost still lower by \(2T\), gives about 1.45 eV and \(1.3\times10^{10}\) cm⁻³. Because Coulomb refilling scales with \(n\) and escape does not, the depletion also changes with current, so temperature is not strictly independent of \(J\) even at fixed field.

## Weighing the model against real devices

Beam-generated argon plasmas for processing commonly use keV beams at tens of mTorr, with densities roughly \(10^{10}\)–\(10^{11}\) cm⁻³. The model density lies in that range, but this follows from the chosen current and is not a test of the model. Its temperature is set largely by the added rf field: with \(w=0\) the same balance gives about 0.4 eV, in the regime where that balance loses its premise.

The largest difference is the magnetic guide field many devices use. Across a field \(B\), magnetic deflection adds a drag \(m\omega_{ce}^2/\nu_m\) per electron and unit drift speed, where \(\omega_{ce}=eB/m\). Compared with the ion drag \(M\nu_{in}\), and using \(m\omega_{ce}=M\omega_{ci}\), diffusion falls by

\[
1+\frac{\omega_{ce}\omega_{ci}}{\nu_m\nu_{in}},
\]

if electrons and ions cross together and the small magnetic drag on ions is neglected. At 10 mT this is 3.7. At fixed temperature, density would rise by \((3.73\times0.291+0.030)/0.321\simeq3.5\). Temperature would also have to be solved again, since longer residence increases \(w\tau\), and loss along the field could reduce the gain.

Beam shape matters next. If all pairs are made in a thin central sheet, the flux on each side is \(Ga\), and the residence time becomes \(a^2/(2D)+a/u\). At fixed temperature density rises by a factor 1.45. For a 30 cm beam path with absorbing ends, the decay rate of the lowest diffusion mode rises by \((10/30)^2=11\%\). For a uniform source the ends matter more to the average: the volume-averaged density falls by about 21%, while the density at mid-length falls by only about 2%.

At about 25 eV per pair, the beam loses \(25N\sigma_p\times30\simeq120\) eV over that path, or 6% of its energy. Elastic scattering matters more. A screened-Rutherford estimate gives a mean free path of about 7 cm. Without a guide field only about 40% of the beam electrons reach the far end and the source there falls to about half; with a guide field the lengthened tracks raise it by 20–40%. A uniform source or a thin sheet over 30 cm is therefore an idealization, and a sheet needs the guide field. Gas heating is at most about 17 K at the centre, for a rough thermal conductivity of \(2\times10^{-4}\) W/(cm K) and all beam and rf power entering the gas. At fixed pressure and temperature \(T\), diffusion-limited density varies as \(N^2\), so a uniform 17 K rise would lower it by about 10%; with the rise peaked at the centre and vanishing at the plates, the drop is about 6%. These are upper bounds. In the energy budget above only elastic loss and ion drag, about 2.8 of 33 eV per pair, heat the gas directly, mostly near the plates, and the central rise is about 0.5 K. Gas heating bends the linear law only at much higher current. Ion drift exceeds ion thermal speed in the outer 10% of each half-gap, where constant \(\nu_{in}\) is doubtful.

Two other departures from linearity are small here: stepwise ionization supplies about 0.4% of the pairs, and Coulomb cooling by ions takes 0.006 eV per pair. Coulomb cooling grows with density. Electron–ion collisions also add about 3% to the collision frequency in \(w\), or 0.2 eV per pair; this larger term lowers \(n/J\) by about 1% between 25 and 100 µA/cm² and by about 3% at ten times the reference current. The stepwise share is already nearly saturated for the rough rates used, because metastable atoms are lost mainly through electron collisions: it stays near 0.4% even at 100 times the current. Exciting these metastables to higher levels costs the bulk energy that the balance omits, roughly 0.5–1 eV per pair for a typical rate; it lowers \(T\) by about 0.02 eV and is likewise nearly saturated.

Beam-driven waves are a stronger condition. For a cold beam of density \(n_b\) and speed \(v_b\), resonance \(kv_b=\omega_p\) with a small frequency shift \(\delta\) gives \(\delta^3=n_b\omega_p^3/(2n)\). The growing root has rate

\[
\gamma=\frac{\sqrt3}{2^{4/3}}\left(\frac{n_b}{n}\right)^{1/3}\omega_p .
\]

This is \(9.6\times10^7\) s⁻¹, and collisional damping of \(8\times10^6\) s⁻¹ barely reduces it. A cold beam is unstable here, and much stronger collisions would slow its growth rather than stop it. For a Gaussian spread of beam speeds with standard deviation \(\Delta\), resonant beam electrons make waves grow at the kinetic rate \((\pi/2)(n_b/n)\omega_pv_b^2f'(v)\), where \(f\) is the normalized speed distribution. Its greatest slope is \(0.242/\Delta^2\). Setting this growth equal to the collisional damping \(\nu_m/2\) gives the stability limit \(\Delta/v_b=[0.76(n_b/n)\omega_p/\nu_m]^{1/2}\), near 5%. These are growth rates in time for an unbounded plasma. The beam crosses 30 cm in about one growth time, and the steady spatial growth of a cold beam, about 0.12 cm⁻¹, gives fewer than four amplitude e-folds over the path, while elastic scattering spreads the axial speed by about 5% or more along it. Below that spread, waves may heat the bulk by an amount the energy balance omits; whether they grow large enough depends on path length and current density.

## Numbers as computed

```
Gas density: 1.609e+15 cm^-3
Ion-gas collision frequency: 9.656e+05 s^-1
Electron-gas collision frequency: 1.609e+07 s^-1
Beam current density: 50 uA/cm2
Beam pair source: 5.023e+13 cm^-3 s^-1
rf field, rms: 0.08 V/cm
rf heating per electron: 2.41e+04 eV/s
Self-sustained temperature T_star: 1.676 eV
Self-sustained 200 uW/cm3: T=1.6763 eV, n=3.877e+09 cm^-3
Self-sustained 400 uW/cm3: T=1.6763 eV, n=7.754e+09 cm^-3
Beam density allowed at T=0.5 eV: 3.415e+10 cm^-3
Beam density allowed at T=1.0 eV: 1.798e+10 cm^-3
Beam density allowed at T=1.5 eV: 1.845e+10 cm^-3
Beam-driven temperature, formula: 1.121 eV
Beam-driven mean density, formula: 1.63e+10 cm^-3
Diffusion coefficient: 2.864e+04 cm2/s
Bohm speed: 1.644e+05 cm/s
Residence time: 0.3214 ms
Bulk ionization times residence time: 0.008418
Secondary heat per pair: 4 eV
rf heat per pair: 7.745 eV
Wall energy per pair: 9.977 eV
Elastic loss per pair: 0.233 eV
Excitation loss per pair: 1.4 eV
Bulk ionization loss per pair: 0.1347 eV
Fixed field, J=25 uA/cm2: T=1.1196 eV, n=8.157e+09 cm^-3
Fixed field, J=50 uA/cm2: T=1.1196 eV, n=1.631e+10 cm^-3
Fixed field, J=100 uA/cm2: T=1.1196 eV, n=3.263e+10 cm^-3
Fixed total rf power: 62.99 uW/cm3
Fixed power, J=25 uA/cm2: T=1.2980 eV, n=7.535e+09 cm^-3
Fixed power, J=50 uA/cm2: T=1.1196 eV, n=1.631e+10 cm^-3
Fixed power, J=100 uA/cm2: T=0.8467 eV, n=4.193e+10 cm^-3
Recombination exponent at J, 100J: 0.755, 0.550
Exponent formula at J, 100J: 0.794, 0.538
Thin-sheet/uniform-source density ratio: 1.453
End/plate diffusion-loss ratio: 0.1111
Beam energy loss over 30 cm: 120.7 eV
Central gas heating, upper estimate: 16.51 K
Outer gap fraction with fast ion drift: 0.09954
Centre-to-wall potential barrier: 8.305 eV
Secondary thermalization time: 6.351 us
Coulomb exchange time at barrier: 19 us
Free escape time above barrier: 0.1675 us
T with q=0; with wall cost lower by 2T: 0.953; 1.191 eV
Electron-ion cooling per pair: 0.005782 eV
Stepwise ionization times residence time: 0.003698
10 mT cross-field diffusion reduction: 3.73
Cold-beam wave growth; damping: 9.57e+07; 8.05e+06 s^-1
Beam speed spread needed for stability: 4.955 %
```
